# Rayleigh Distribution of Disorder-Induced Valley Splitting in Si/SiGe Dots: test program

```python
"""
Result under test: if the intervalley coupling Delta of a Si/SiGe dot is a
zero-mean isotropic complex Gaussian with E|Delta|^2 = sigma^2, the valley
splitting E = 2|Delta| is Rayleigh distributed,
    p(E) = E/(2 sigma^2) exp(-E^2/(4 sigma^2)),
and alloy disorder gives
    sigma^2 = v^2 S sum_l P_l^2 x_l (1 - x_l),   S = a0^2/(4 pi ell^2).
Symbols: v = band-edge shift per unit Ge fraction, x_l = mean Ge fraction of
atomic layer l, P_l = electron probability on layer l, ell = lateral dot radius
(density exp(-r^2/ell^2)/(pi ell^2)), a0 = cubic lattice constant,
kappa = |E[delta^2]|/E|delta|^2 = anisotropy of the random coupling delta.
Internal units: eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eig_banded, eigh_tridiagonal
from scipy.special import erf

rng = np.random.default_rng(12345)

# ---------- model parameters (rough typical values) ----------
a0 = 0.543                 # nm
valley_fraction = 0.84     # k0 in units of 2 pi/a0
mass_l, mass_t = 0.92, 0.19
v = 0.5                    # eV per unit Ge fraction
x_well, x_barrier = 0.05, 0.30
well_width = 10.0          # nm
interface_tau = 0.25       # nm, logistic interface length
field = 0.003              # V/nm, i.e. 0.03 MV/cm
orbital_energy = 0.002     # eV
g_factor, magnetic_field, temperature = 2.0, 1.0, 0.1
n_dots = 10

hbar2_m0 = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
hbar2_ml = hbar2_m0 / mass_l
ell = np.sqrt(hbar2_m0 / mass_t / orbital_energy)
d = a0 / 4
k0 = valley_fraction * 2 * np.pi / a0
n_layers = 133
z = (np.arange(n_layers) - (n_layers - 1) / 2) * d

# ---------- test 1: moments by enumeration of every alloy configuration ----
n_sites, x_test = 10, 0.2
c = rng.normal(size=n_sites) + 1j * rng.normal(size=n_sites)
bits = (np.arange(2**n_sites)[:, None] >> np.arange(n_sites)) & 1
weight = np.prod(np.where(bits == 1, x_test, 1 - x_test), axis=1)
delta_enum = (bits - x_test) @ c
var_site = x_test * (1 - x_test)
var_formula = var_site * np.sum(abs(c)**2)
pseudo_formula = var_site * np.sum(c**2)
fourth_formula = (2 * var_formula**2 + abs(pseudo_formula)**2
                  + var_site * (1 - 6 * var_site) * np.sum(abs(c)**4))
assert np.isclose(weight @ abs(delta_enum)**2, var_formula, rtol=1e-10)
assert np.isclose(weight @ delta_enum**2, pseudo_formula, rtol=1e-10)
assert np.isclose(weight @ abs(delta_enum)**4, fourth_formula, rtol=1e-10)


# ---------- test 2: Gaussian probability of a disc, Cartesian quadrature ---
def disc_probability(r, kappa=0.0, mean=0.0):
    """P(|Delta| < r) for sigma = 1, mean along the major axis."""
    sx, sy = np.sqrt((1 + kappa) / 2), np.sqrt((1 - kappa) / 2)

    def strip(x):
        gauss = np.exp(-(x - mean)**2 / (2 * sx**2)) / (np.sqrt(2*np.pi) * sx)
        half_height = np.sqrt(max(r * r - x * x, 0.0))
        return gauss * erf(half_height / (np.sqrt(2) * sy))
    return quad(strip, -r, r, epsabs=1e-12, epsrel=1e-10, limit=200)[0]


for r in (0.1, 0.5, 1.0, 2.0):
    assert abs(disc_probability(r) - (1 - np.exp(-r * r))) < 1e-7
r_small, kappa_test, mean_test = 0.03, 0.6, 0.5
small_disc = (r_small**2 * np.exp(-mean_test**2 / (1 + kappa_test))
              / np.sqrt(1 - kappa_test**2))
# tolerance: the small-disc law has relative corrections of order r^2
assert abs(disc_probability(r_small, kappa_test, mean_test)
           / small_disc - 1) < 0.01
h = 0.02
grid = np.arange(-6, 6 + h / 2, h)
gx, gy = np.meshgrid(grid, grid)
plane_density = np.exp(-gx**2 - gy**2) / np.pi
mean_plane = np.sum(2 * np.hypot(gx, gy) * plane_density) * h * h
assert abs(mean_plane - np.sqrt(np.pi)) < 1e-4
r_grid = np.linspace(0.3, 1.2, 181)
slope = np.gradient([disc_probability(r) for r in r_grid], r_grid)
assert abs(2 * r_grid[np.argmax(slope[1:-1]) + 1] - np.sqrt(2)) < 0.02
assert abs(disc_probability(np.sqrt(np.log(2))) - 0.5) < 1e-7

# ---------- lateral site weights of one (001) layer ----------
r_max = 3.5 * ell
m = int(np.ceil(r_max / (a0 / 2)))
ii, jj = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1))
keep = (ii + jj) % 2 == 0
site_x, site_y = ii[keep] * a0 / 2, jj[keep] * a0 / 2
site_r = np.hypot(site_x, site_y)
inside = site_r < r_max
site_x, site_r = site_x[inside], site_r[inside]
w = a0**2 / 2 * np.exp(-site_r**2 / ell**2) / (np.pi * ell**2)
S_lattice = np.sum(w**2)
S_formula = a0**2 / (4 * np.pi * ell**2)
assert abs(np.sum(w) - 1) < 1e-3
assert abs(S_lattice / S_formula - 1) < 1e-3
p_orbital_ratio = np.sum(w**2 * 2 * site_x**2 / ell**2) / S_lattice
assert abs(p_orbital_ratio - 0.5) < 1e-3

# ---------- mean profile and effective-mass envelope ----------
x_smooth = x_well + (x_barrier - x_well) * (
    1 / (1 + np.exp((z + well_width / 2) / interface_tau))
    + 1 / (1 + np.exp((well_width / 2 - z) / interface_tau)))
x_abrupt = np.where(abs(z) > well_width / 2, x_barrier, x_well)
kinetic = hbar2_ml / (2 * d**2)
levels, vectors = eigh_tridiagonal(
    2 * kinetic + v * x_smooth + field * z,
    -kinetic * np.ones(n_layers - 1), select='i', select_range=(0, 1))
P = vectors[:, 0]**2
subband_gap = levels[1] - levels[0]
variance_layer = x_smooth * (1 - x_smooth)
sigma = v * np.sqrt(S_formula * np.sum(P**2 * variance_layer))
kappa = abs(np.sum(P**2 * variance_layer * np.exp(-4j * k0 * z))
            / np.sum(P**2 * variance_layer))
site_excess = (np.sum(w**4) * np.sum(
    P**4 * variance_layer * (1 - 6 * variance_layer))
    / (S_lattice * np.sum(P**2 * variance_layer))**2)
assert kappa < 0.05 and abs(site_excess) < 0.01


# ---------- two-valley tight-binding chain ----------
def chain_splitting(ge_fraction, fraction):
    """Gap of the two lowest states; band minima at +-fraction*2 pi/a0."""
    theta = fraction * np.pi / 2
    t2 = hbar2_ml / (8 * d**2 * np.sin(theta)**2)
    t1 = -4 * t2 * np.cos(theta)
    bottom = 2 * t1 * np.cos(theta) + 2 * t2 * np.cos(2 * theta)
    band = np.zeros((3, n_layers))
    band[0] = v * ge_fraction + field * z - bottom
    band[1, :-1] = t1
    band[2, :-2] = t2
    e = eig_banded(band, lower=True, eigvals_only=True,
                   select='i', select_range=(0, 1))
    return e[1] - e[0]


# ---------- random alloys: binomial Ge counts in rings of sites ----------
n_samples = 4000
n_rings = 28
ring = np.minimum((site_r / r_max * n_rings).astype(int), n_rings - 1)
ring_count = np.bincount(ring, minlength=n_rings)
ring_weight = np.bincount(ring, weights=w, minlength=n_rings) / ring_count
X = np.zeros((n_samples, n_layers))
for layer in range(n_layers):
    for q in range(n_rings):
        X[:, layer] += ring_weight[q] * rng.binomial(
            int(ring_count[q]), x_smooth[layer], size=n_samples)

gaps = np.array([chain_splitting(row, valley_fraction) for row in X])
delta = v * ((X - x_smooth) @ (P * np.exp(-2j * k0 * z)))
mean_E = np.sqrt(np.pi) * sigma
median_E = 2 * sigma * np.sqrt(np.log(2))

# tolerance, a few per cent: second-order mixing with higher subbands, and
# chain valley states that are not exactly exp(+-i k0 z) times the envelope
first_order_error = np.sqrt(np.mean((gaps - 2 * abs(delta))**2)) / mean_E
assert first_order_error < 0.08
# tolerances: sampling noise of 4000 alloys plus the same two effects
assert abs(gaps.mean() / mean_E - 1) < 0.04
assert abs(np.median(gaps) / median_E - 1) < 0.05
sample_kappa = abs(np.mean(delta**2)) / np.mean(abs(delta)**2)
assert sample_kappa < 0.06
ordered = np.sort(gaps)
cdf = 1 - np.exp(-ordered**2 / (4 * sigma**2))
rank = np.arange(n_samples)
ks = max(np.max(cdf - rank / n_samples), np.max((rank + 1) / n_samples - cdf))
assert ks < 0.04

# ---------- counter-case: valleys at the zone boundary, one real line ------
gaps_edge = np.array([chain_splitting(row, 1.0) for row in X[:2500]])
ratio_edge = gaps_edge.mean() / np.sqrt(np.mean(gaps_edge**2))
ratio_valley = gaps.mean() / np.sqrt(np.mean(gaps**2))
assert abs(ratio_edge - np.sqrt(2 / np.pi)) < 0.025
assert abs(ratio_valley - np.sqrt(np.pi) / 2) < 0.02

# ---------- use of the law and neglected effects ----------
zeeman = g_factor * const.physical_constants['Bohr magneton in eV/T'][0] \
    * magnetic_field
p_low = 1 - np.exp(-zeeman**2 / (4 * sigma**2))
p_low_sample = np.mean(gaps < zeeman)
assert abs(p_low - p_low_sample) < 0.025
all_good = (1 - p_low)**n_dots
E0_smooth = chain_splitting(x_smooth, valley_fraction)
E0_abrupt = chain_splitting(x_abrupt, valley_fraction)
assert E0_smooth < 0.05 * mean_E
suppression = np.exp(-(E0_abrupt / 2)**2 / sigma**2)
orbital_shift = 2 * p_orbital_ratio * sigma**2 / orbital_energy
barrier = v * x_barrier - field * well_width / 2 - levels[0]
wkb = 4 / 3 * np.sqrt(2 / hbar2_ml) * barrier**1.5 / field
kT = const.k * temperature / const.e
upper_valley = quad(lambda u: kT * (u * kT) / (2 * sigma**2)
                    * np.exp(-(u * kT)**2 / (4 * sigma**2))
                    / (1 + np.exp(u)), 0, 40)[0]

# ---------- output ----------
u = 1e6
print(f"lattice constant a0 = {a0:.3f} nm; layer spacing = {d:.4f} nm")
print(f"valley position k0 = {valley_fraction:.2f} x 2pi/a0 = {k0:.3f} 1/nm")
print(f"masses: longitudinal {mass_l:.2f}, transverse {mass_t:.2f} m_e")
print(f"band-edge shift v = {v:.2f} eV per unit Ge fraction")
print(f"Ge fraction: well {x_well:.2f}, barrier {x_barrier:.2f}")
print(f"well width = {well_width:.1f} nm; tau = {interface_tau:.2f} nm")
print(f"vertical field = {field*10:.3f} MV/cm")
print(f"lateral orbital energy = {orbital_energy*1e3:.2f} meV")
print(f"lateral radius ell = {ell:.2f} nm")
print(f"S: lattice sum = {S_lattice:.4e}, formula = {S_formula:.4e}")
print(f"sum of P_l^2 x_l(1-x_l) = {np.sum(P**2*variance_layer):.4e}")
print(f"sigma = {sigma*u:.1f} micro-eV")
print(f"mode of E_v = {np.sqrt(2)*sigma*u:.1f} micro-eV")
print(f"median of E_v = {median_E*u:.1f} micro-eV")
print(f"mean of E_v = {mean_E*u:.1f} micro-eV = {mean_E*1e3:.3f} meV")
print(f"rms of E_v = {2*sigma*u:.1f} micro-eV")
print(f"number of diagonalized alloys = {n_samples}")
print(f"chain mean of E_v = {gaps.mean()*u:.1f} micro-eV")
print(f"chain median of E_v = {np.median(gaps)*u:.1f} micro-eV")
print(f"largest CDF distance, chain to Rayleigh = {ks:.4f}")
print(f"rms (chain - 2|delta|)/mean = {first_order_error:.4f}")
print(f"mean/rms: chain {ratio_valley:.4f}, "
      f"Rayleigh {np.sqrt(np.pi)/2:.4f}")
print(f"mean/rms, zone-boundary valleys: chain {ratio_edge:.4f}, "
      f"half-normal {np.sqrt(2/np.pi):.4f}")
print(f"Zeeman energy at {magnetic_field:.1f} T, g = {g_factor:.1f}: "
      f"{zeeman*u:.1f} micro-eV")
print(f"P(E_v < Zeeman): formula {p_low:.4f}, chain {p_low_sample:.4f}")
print(f"small-splitting estimate of it = {zeeman**2/(4*sigma**2):.4f}")
print(f"P(all {n_dots} dots above Zeeman) = {all_good:.4f}")
print(f"anisotropy kappa: profile sum {kappa:.2e}, sample {sample_kappa:.4f}")
print(f"finite-site term in E|delta|^4/sigma^4 = {site_excess:.2e}")
print(f"deterministic E_v of chain, smooth interfaces (box walls contribute) = {E0_smooth*u:.4f} micro-eV")
print(f"deterministic E_v, abrupt interfaces = {E0_abrupt*u:.1f} micro-eV")
print(f"small-splitting suppression, abrupt = {suppression:.4f}")
print(f"subband spacing = {subband_gap*1e3:.2f} meV")
print(f"change of |Delta| by lateral mixing, order of = {orbital_shift*u:.1f} micro-eV")
print(f"barrier seen by electron = {barrier*1e3:.1f} meV")
print(f"WKB tunnelling exponent out of well = {wkb:.1f}")
print(f"kT at {temperature:.1f} K = {kT*u:.2f} micro-eV")
print(f"mean thermal upper-valley occupation = {upper_valley:.2e}")
print("PASS")
```

It prints:

```
lattice constant a0 = 0.543 nm; layer spacing = 0.1358 nm
valley position k0 = 0.84 x 2pi/a0 = 9.720 1/nm
masses: longitudinal 0.92, transverse 0.19 m_e
band-edge shift v = 0.50 eV per unit Ge fraction
Ge fraction: well 0.05, barrier 0.30
well width = 10.0 nm; tau = 0.25 nm
vertical field = 0.030 MV/cm
lateral orbital energy = 2.00 meV
lateral radius ell = 14.16 nm
S: lattice sum = 1.1701e-04, formula = 1.1701e-04
sum of P_l^2 x_l(1-x_l) = 1.1349e-03
sigma = 182.2 micro-eV
mode of E_v = 257.7 micro-eV
median of E_v = 303.4 micro-eV
mean of E_v = 322.9 micro-eV = 0.323 meV
rms of E_v = 364.4 micro-eV
number of diagonalized alloys = 4000
chain mean of E_v = 324.8 micro-eV
chain median of E_v = 305.7 micro-eV
largest CDF distance, chain to Rayleigh = 0.0143
rms (chain - 2|delta|)/mean = 0.0183
mean/rms: chain 0.8878, Rayleigh 0.8862
mean/rms, zone-boundary valleys: chain 0.8029, half-normal 0.7979
Zeeman energy at 1.0 T, g = 2.0: 115.8 micro-eV
P(E_v < Zeeman): formula 0.0960, chain 0.0930
small-splitting estimate of it = 0.1009
P(all 10 dots above Zeeman) = 0.3645
anisotropy kappa: profile sum 1.28e-04, sample 0.0145
finite-site term in E|delta|^4/sigma^4 = 1.14e-04
deterministic E_v of chain, smooth interfaces (box walls contribute) = 0.0045 micro-eV
deterministic E_v, abrupt interfaces = 427.1 micro-eV
small-splitting suppression, abrupt = 0.2531
subband spacing = 13.93 meV
change of |Delta| by lateral mixing, order of = 16.6 micro-eV
barrier seen by electron = 109.2 meV
WKB tunnelling exponent out of well = 78.8
kT at 0.1 K = 8.62 micro-eV
mean thermal upper-valley occupation = 9.16e-04
PASS
```
